**Numerical test of the implicit MOS current with square-root velocity saturation**

The program tests \(2mE_cLa=F(u_S,a)-F(u_D,a)\) with \(F=u\sqrt{u^2-a^2}-a^2\,\mathrm{arcosh}(u/a)\). Here \(a=I/(WCv_{sat})\), \(u=V_{GT}-mV\), \(m\) is the body factor, \(C\) the oxide capacitance per area, \(v_{sat}=\mu E_c\), and the subscripts S and D mark source and drain. It asserts agreement with currents found by inverting the velocity law numerically and integrating \(dV/E\), and with a discrete continuity solution for the whole potential profile. It also asserts the output conductance, the existence of a solution below but not above the saturation voltage, the long-channel, short-channel and small-voltage limits, and the field singularity at the drain. An explicit formula for the law \(\mu E/(1+E/E_c)\) is compared with the numerical integral at one drain voltage. For the 250 nm example the output gives a saturation current of 0.580 mA at 0.79 V, about half the square-law value. The last lines are rough estimates of neglected effects, each taken alone; the largest is a 17% rise in current from the two-dimensional drain region, a figure that depends on how that region is modelled and on the field, here \(2E_c\), at which it is joined to the channel.

## Numerical check

```python
"""Current of a gradual MOS channel with v = mu E / sqrt(1 + (E/Ec)^2).

Result under test:  2 m Ec L a = F(uS, a) - F(uD, a),
    F(u, a) = u sqrt(u^2 - a^2) - a^2 arcosh(u/a),
with a = I / (W C vsat) in volts, vsat = mu Ec, u = VGT - m V,
uS = VGT at the source, uD = VGT - m VD at the drain, C the oxide
capacitance per area, m the body factor, W and L the channel width and length.
The relation holds for a <= uD; equality marks current saturation.
All internal quantities are in SI units.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve

# Chosen round parameters, rough for a 250 nm, 2.5 V silicon n-channel device
width, length = 1e-6, 250e-9
t_ox, eps_ox_rel, eps_si_rel = 5e-9, 3.9, 11.7
mobility, v_sat = 250e-4, 8e4
body, v_gate, v_threshold, v_supply = 1.2, 2.5, 0.5, 2.5
v_gt = v_gate - v_threshold
e_crit = v_sat / mobility
c_ox = eps_ox_rel * const.epsilon_0 / t_ox
amp_per_volt = width * c_ox * v_sat          # I = amp_per_volt * a


def F(u, a):
    return u * math.sqrt(max(u*u - a*a, 0.0)) - a*a * math.acosh(max(u/a, 1.0))


def saturation(us=v_gt, chan=length, ec=e_crit):
    """Return theta and a at saturation from the parametric formula."""
    lam = body * ec * chan / us
    theta = brentq(lambda t: math.sinh(t) - t/math.cosh(t) - 2*lam,
                   1e-6, 50, xtol=1e-14)
    return theta, us / math.cosh(theta)


def closed_a(vd, chan=length):
    """Solve the closed implicit relation below saturation."""
    ud = v_gt - body*vd
    return brentq(lambda a: 2*body*e_crit*chan*a - F(v_gt, a) + F(ud, a),
                  1e-6*ud, ud, xtol=1e-14)


# Independent road: invert the velocity law numerically, integrate dx = dV/E
def inverse_field(fraction, power=2):
    """1/E at which v/vsat = fraction, for v/vsat = (1+(Ec/E)^p)^(-1/p)."""
    if fraction >= 1.0:
        return 0.0
    t = brentq(lambda s: (1 + math.exp(-power*s))**(-1/power) - fraction,
               -30, 36, xtol=1e-13)
    return math.exp(-t) / e_crit


def numeric_length(a, v_start, v_end, power=2):
    return quad(lambda v: inverse_field(a/(v_gt - body*v), power),
                v_start, v_end, epsabs=0, epsrel=1e-8, limit=200)[0]


def numeric_a(vd, power=2):
    ud = v_gt - body*vd
    return brentq(lambda a: numeric_length(a, 0, vd, power)/length - 1,
                  1e-3*ud, ud, xtol=1e-11)


theta_sat, a_sat = saturation()
vd_sat = (v_gt - a_sat) / body
i_sat = amp_per_volt * a_sat

# Closed relation against the numerical channel integral
drain_values = [0.1, 0.25, 0.5, 0.7]
table = []
for vd in drain_values:
    a_closed, a_num = closed_a(vd), numeric_a(vd)
    assert abs(a_closed/a_num - 1) < 1e-6
    square = mobility*c_ox*width/length*(v_gt*vd - body*vd**2/2)
    table.append((vd, a_closed*amp_per_volt, a_num*amp_per_volt, square))

# Discrete current continuity for the whole potential profile
vd_fv, cells = 0.6, 120
x_nodes = np.linspace(0, length, cells + 1)
ud_fv = v_gt - body*vd_fv
guess = (v_gt - np.sqrt(v_gt**2 - (v_gt**2 - ud_fv**2)*x_nodes/length))/body


def flux(inner):
    v = np.concatenate(([0.0], inner, [vd_fv]))
    e = np.diff(v) / (length/cells) / e_crit
    return (v_gt - body*(v[1:] + v[:-1])/2) * e/np.sqrt(1 + e*e)


inner = fsolve(lambda z: np.diff(flux(z)), guess[1:-1], xtol=1e-12)
a_fv = flux(inner).mean()
assert np.ptp(flux(inner)) < 1e-8
a_ref = closed_a(vd_fv)
assert abs(a_fv/a_ref - 1) < 1e-4            # second-order grid error
x_formula = np.array([(F(v_gt, a_ref) - F(v_gt - body*v, a_ref))
                      / (2*body*e_crit*a_ref) for v in inner])
assert np.max(np.abs(x_formula - x_nodes[1:-1])) < 1e-3*length

# Output conductance against differences of numerically integrated currents
vd_ex = 0.5
a_ex = closed_a(vd_ex)
ud_ex = v_gt - body*vd_ex
slope = math.sqrt(ud_ex**2 - a_ex**2) / (e_crit*length + a_ex/body
        * (math.acosh(v_gt/a_ex) - math.acosh(ud_ex/a_ex)))
slope_num = (numeric_a(vd_ex + 0.005) - numeric_a(vd_ex - 0.005)) / 0.01
assert abs(slope/slope_num - 1) < 1e-3

# Saturation point, and existence of a solution only up to it
assert abs(numeric_length(a_sat, 0, vd_sat)/length - 1) < 1e-6
for shift in (-0.05, 0.05):
    vd = vd_sat + shift
    shortest = numeric_length(v_gt - body*vd, 0, vd)
    assert (shortest > length) == (shift > 0)

# Long-channel, short-channel and small-drain-voltage limits
a_long = saturation(chan=1000*length)[1]
i_square_long = mobility*c_ox*width*v_gt**2/(2*body*1000*length)
assert abs(amp_per_volt*a_long/i_square_long - 1) < 1e-4
lam_small = 1e-4
s_small = brentq(lambda s: quad(lambda w: math.sqrt(max(w*w - s*s, 0)), s, 1,
                 epsabs=0, epsrel=1e-9)[0] - lam_small*s, 0.9, 1 - 1e-7)
assert abs((1 - s_small)/((3*lam_small)**(2/3)/2) - 1) < 5e-3
vd_small = 0.01
a_uniform = (v_gt - body*vd_small/2)/math.sqrt(2)     # uniform field E = Ec
assert abs(closed_a(vd_small, vd_small/e_crit)/a_uniform - 1) < 1e-4

# Field singularity next to the drain at saturation
v_near = (v_gt - a_sat*1.001)/body
y_near = numeric_length(a_sat, v_near, vd_sat)
e_near = 1/inverse_field(1/1.001)
e_law = e_crit*(a_sat/(3*body*e_crit*y_near))**(1/3)
assert abs(e_law/e_near - 1) < 3e-3

# The other velocity law, v = mu E/(1+E/Ec), has an explicit current


def other_a(vd):
    return (v_gt*vd - body*vd**2/2) / (e_crit*length + vd)


vd_other = 2*v_gt/body/(1 + math.sqrt(1 + 2*v_gt/(body*e_crit*length)))
assert abs(other_a(0.4)/numeric_a(0.4, power=1) - 1) < 1e-6
assert other_a(vd_other) > max(other_a(vd_other - .01), other_a(vd_other + .01))
assert other_a(0.4) < closed_a(0.4) and other_a(vd_other) < a_sat

# Rough sizes of neglected effects, each taken alone


def percent(current):
    return 100*(current/i_sat - 1)


r_source = 200.0                             # ohm, for 1 um width
i_rs = brentq(lambda i: amp_per_volt*saturation(v_gt - body*i*r_source)[1] - i,
              1e-6, i_sat)
phi_t = const.k*300/const.e
i_diff = amp_per_volt*saturation(v_gt + body*phi_t)[1]
n_source = c_ox*v_gt/const.e
dos = 2*0.19*const.m_e/(math.pi*const.hbar**2)   # two valleys, lowest subband
filling = n_source/(dos*const.k*300)
einstein = filling/(1 - math.exp(-filling))
i_deg = amp_per_volt*saturation(v_gt + body*phi_t*einstein)[1]
centroid = 1.2e-9
t_eff = t_ox + centroid*eps_ox_rel/eps_si_rel
i_thick = i_sat*t_ox/t_eff
# Drain region: V'' = (V - V1)/ell^2, joined to the channel where E = 2 Ec
junction = 80e-9
ell = math.sqrt(eps_si_rel/eps_ox_rel*t_ox*junction)
e_match = 2*e_crit


def drain_region(a):
    u1 = a*math.sqrt(1.25)
    v1 = (v_gt - u1)/body
    return u1, v1, ell*math.asinh((v_supply - v1)/(ell*e_match))


def region_mismatch(a):
    u1, _, cut = drain_region(a)
    return 2*body*e_crit*(length - cut)*a - F(v_gt, a) + F(u1, a)


a_region = brentq(region_mismatch, 1e-3, v_gt/math.sqrt(1.25))
_, v_match, cut = drain_region(a_region)
e_peak = e_match*math.cosh(cut/ell)
ionization = quad(lambda y: 7.03e7*math.exp(-1.231e8
                  / (e_match*math.cosh(y/ell))), 0, cut, epsabs=1e-10)[0]
# Barrier lowering: decaying potentials from source and drain junctions
barrier = 0.2
xg = np.linspace(0, length, 20001)


def lowest(vd):
    return np.min((barrier*np.sinh((length - xg)/ell)
                   + (barrier + vd)*np.sinh(xg/ell))/np.sinh(length/ell))


dibl = lowest(v_supply) - lowest(0.0)
i_dibl = amp_per_volt*saturation(v_gt + dibl)[1]
# Oxide tunnelling: semiclassical exponent, trapezoidal barrier, full gate drop
e_ox = v_gate/t_ox
phi_b, m_ox = 3.1*const.e, 0.42*const.m_e
exponent = 4*math.sqrt(2*m_ox)/(3*const.e*const.hbar*e_ox) * (
    phi_b**1.5 - max(phi_b - const.e*v_gate, 0)**1.5)
i_gate = width*length*const.e**3*e_ox**2*const.m_e/(
    8*math.pi*const.h*phi_b*m_ox)*math.exp(-exponent)
# Warm operation: rough mobility, velocity and threshold trends
hot = 375.0
mu_hot = mobility*(hot/300)**-1.5
vs_hot = v_sat*(1 + .8*math.exp(300/600))/(1 + .8*math.exp(hot/600))
i_hot = width*c_ox*vs_hot*saturation(v_gt + 1e-3*(hot - 300),
                                     ec=vs_hot/mu_hot)[1]
relax = v_sat*0.3e-12

print(f"W = {width*1e6:.1f} um, L = {length*1e9:.0f} nm, tox = {t_ox*1e9:.1f} nm")
print(f"mobility = {mobility*1e4:.0f} cm2/Vs, vsat = {v_sat*100:.2e} cm/s")
print(f"VG = {v_gate} V, VT = {v_threshold} V, VGT = {v_gt} V, m = {body}")
print(f"oxide capacitance C = {c_ox*100:.4f} uF/cm2")
print(f"Ec = {e_crit*1e-8:.4f} MV/cm, Ec L = {e_crit*length:.4f} V")
print(f"W C vsat = {amp_per_volt*1e3:.5f} mA/V")
print("VD (V) | I closed (mA) | I numerical (mA) | I constant mobility (mA)")
for vd, ic, inum, isq in table:
    print(f"{vd:.2f} | {ic*1e3:.5f} | {inum*1e3:.5f} | {isq*1e3:.5f}")
print(f"at VD = {vd_ex} V: uD = {ud_ex:.4f} V, a = {a_ex:.5f} V")
print(f"  F(uS,a) = {F(v_gt, a_ex):.5f} V2, F(uD,a) = {F(ud_ex, a_ex):.5f} V2")
print(f"  left side 2 m Ec L a = {2*body*e_crit*length*a_ex:.5f} V2")
for name, u in (("source", v_gt), ("drain", ud_ex)):
    field = e_crit*a_ex/math.sqrt(u*u - a_ex*a_ex)
    print(f"  {name} field = {field*1e-8:.5f} MV/cm, v/vsat = {a_ex/u:.4f}")
print(f"  conductance formula = {slope*amp_per_volt*1e3:.5f} mS")
print(f"  conductance numerical = {slope_num*amp_per_volt*1e3:.5f} mS")
print(f"profile solve, VD = {vd_fv} V, {cells} cells: I = {a_fv*amp_per_volt*1e3:.5f} mA")
print(f"  closed relation there: I = {a_ref*amp_per_volt*1e3:.5f} mA")
print(f"saturation: lambda = {body*e_crit*length/v_gt:.4f}, theta = {theta_sat:.5f}")
print(f"  a = {a_sat:.5f} V, a/VGT = {a_sat/v_gt:.5f}, VDsat = {vd_sat:.5f} V")
print(f"  Isat = {i_sat*1e3:.5f} mA")
i_sq = mobility*c_ox*width*v_gt**2/(2*body*length)
print(f"  square law: Isat = {i_sq*1e3:.5f} mA, VDsat = {v_gt/body:.4f} V")
print(f"  full velocity-saturation limit = {amp_per_volt*v_gt*1e3:.5f} mA")
print(f"  other law: Isat = {other_a(vd_other)*amp_per_volt*1e3:.5f} mA, VDsat = {vd_other:.4f} V")
e_1nm = e_crit*(a_sat/(3*body*e_crit*1e-9))**(1/3)
print(f"  singular-law field 1 nm from drain = {e_1nm*1e-8:.4f} MV/cm")
print("neglected effects, each alone, as change of Isat:")
print(f"  source resistance {r_source:.0f} ohm: {percent(i_rs):+.1f} %")
print(f"  diffusion at 300 K, kT/q = {phi_t:.5f} V: {percent(i_diff):+.1f} %")
print(f"  source density = {n_source*1e-4:.2e} cm^-2, one-subband Einstein factor = {einstein:.2f}")
print(f"  diffusion with that factor everywhere: {percent(i_deg):+.1f} %")
print(f"  inversion layer {centroid*1e9:.1f} nm deep: {percent(i_thick):+.1f} %")
print(f"  drain region, VD = {v_supply} V, junction depth {junction*1e9:.0f} nm:")
print(f"    decay length = {ell*1e9:.1f} nm, region length = {cut*1e9:.1f} nm")
print(f"    joined at V = {v_match:.3f} V, Isat change = {percent(amp_per_volt*a_region):+.1f} %")
print(f"    peak field = {e_peak*1e-8:.3f} MV/cm, local-field ionizations per electron = {ionization:.3f}")
print(f"  barrier lowering {dibl*1e3:.1f} mV (junction step {barrier} V): {percent(i_dibl):+.1f} %")
print(f"  oxide field = {e_ox*1e-8:.2f} MV/cm, tunnel current = {i_gate:.1e} A")
print(f"  operation at {hot:.0f} K: {percent(i_hot):+.1f} %")
print(f"  energy-relaxation length (0.3 ps) = {relax*1e9:.0f} nm")
print("tests ok")
```

Printed output:

```
W = 1.0 um, L = 250 nm, tox = 5.0 nm
mobility = 250 cm2/Vs, vsat = 8.00e+06 cm/s
VG = 2.5 V, VT = 0.5 V, VGT = 2.0 V, m = 1.2
oxide capacitance C = 0.6906 uF/cm2
Ec = 0.0320 MV/cm, Ec L = 0.8000 V
W C vsat = 0.55250 mA/V
VD (V) | I closed (mA) | I numerical (mA) | I constant mobility (mA)
0.10 | 0.13295 | 0.13295 | 0.13398
0.25 | 0.30484 | 0.30484 | 0.31941
0.50 | 0.49676 | 0.49676 | 0.58703
0.70 | 0.56892 | 0.56892 | 0.76383
at VD = 0.5 V: uD = 1.4000 V, a = 0.89911 V
  F(uS,a) = 2.41070 V2, F(uD,a) = 0.68442 V2
  left side 2 m Ec L a = 1.72629 V2
  source field = 0.01610 MV/cm, v/vsat = 0.4496
  drain field = 0.02681 MV/cm, v/vsat = 0.6422
  conductance formula = 0.52978 mS
  conductance numerical = 0.52979 mS
profile solve, VD = 0.6 V, 120 cells: I = 0.54104 mA
  closed relation there: I = 0.54104 mA
saturation: lambda = 0.4800, theta = 1.26036
  a = 1.04980 V, a/VGT = 0.52490, VDsat = 0.79183 V
  Isat = 0.58002 mA
  square law: Isat = 1.15104 mA, VDsat = 1.6667 V
  full velocity-saturation limit = 1.10500 mA
  other law: Isat = 0.42979 mA, VDsat = 1.0184 V
  singular-law field 1 nm from drain = 0.1440 MV/cm
neglected effects, each alone, as change of Isat:
  source resistance 200 ohm: -8.9 %
  diffusion at 300 K, kT/q = 0.02585 V: +2.2 %
  source density = 8.62e+12 cm^-2, one-subband Einstein factor = 2.39
  diffusion with that factor everywhere: +5.3 %
  inversion layer 1.2 nm deep: -7.4 %
  drain region, VD = 2.5 V, junction depth 80 nm:
    decay length = 34.6 nm, region length = 100.0 nm
    joined at V = 0.520 V, Isat change = +17.3 %
    peak field = 0.575 MV/cm, local-field ionizations per electron = 0.100
  barrier lowering 28.8 mV (junction step 0.2 V): +2.0 %
  oxide field = 5.00 MV/cm, tunnel current = 4.7e-21 A
  operation at 375 K: -12.8 %
  energy-relaxation length (0.3 ps) = 24 nm
tests ok
```
